\section*{Uniaxial-stress shift of the VO2 metal–insulator transition}

\section{Problem}

On heating through about 340 K, vanadium dioxide changes from a monoclinic insulator, called M1, to a rutile metal, called R. A switch can use this change if something other than heat moves the transition temperature past the operating temperature. Here that something is a mechanical load.

A stubby VO$_2$ pillar is loaded along the rutile $c$ axis, and its side faces are free. The data are:
\begin{itemize}
\item transition temperature without load, $T_0=340$ K;
\item latent heat absorbed on heating from M1 to R, $L=240$ MJ/m$^3$;
\item length change along $c$ on going from M1 to R: the metal is shorter by one percent.
\end{itemize}

\begin{enumerate}
\item Find the rate at which the transition temperature changes with stress, with its sign.
\item Find the transition temperature under a compression of 0.5 GPa. Which phase is stable at 336 K without the load, and which with it?
\item What changes if the length of the pillar, rather than the load, is held fixed during the transition?
\item VO$_2$ has a second insulating phase, M2, which is longer than M1 along $c$. Does it alter the answers?
\end{enumerate}

Stress $\sigma$ and strain $\varepsilon$ are positive in tension, so the load in part 2 is $\sigma=-0.5$ GPa. The symbol $\Delta$ means the value in R minus the value in M1. The transformation strain is therefore $\Delta\varepsilon=-0.010$. Energies are per unit of reference volume, that of unstressed M1. ``Transition temperature'' means the temperature at which the two phases have equal free energy; hysteresis is treated separately.

\section{First estimate by scaling}

Two energies per volume compete. One is the latent heat $L$, which measures how strongly temperature controls the balance between the phases. The other is the work done by the load when the pillar changes length, of size $|\sigma\,\Delta\varepsilon|$. If no other energy matters, such as a difference in elastic energy between the phases, the fraction of $T_0$ by which the load moves the transition can depend only on the ratio of these two. For a small load it should be proportional to the ratio:
\begin{equation}
\frac{|\delta T|}{T_0}\sim\frac{|\sigma\,\Delta\varepsilon|}{L}.
\label{eq:scaling}
\end{equation}

A joule per cubic metre is a newton per square metre, so 1 MJ/m$^3$ equals 1 MPa. For a stress of 1 GPa the work is $1000\times0.010=10$ MJ/m$^3$, which is $1/24$ of the latent heat. The estimated shift is $340/24\approx14$ K.

The direction follows from the shapes. Compression does positive work on a pillar that shortens, so it favours the shorter phase. That phase is the metal, which then needs less heating to become stable. Compression should lower the transition temperature.

The estimate leaves two things open. Scaling cannot supply the numerical factor in (\ref{eq:scaling}), which might have been $1/2$, as in an elastic energy. Nor does it say how far the proportionality holds.

\section{Exact solution}

\subsection{The slope of the coexistence line}

Let $f(\varepsilon,T)$ be the Helmholtz energy density of one phase. At fixed temperature and fixed load, equilibrium minimises the energy of the pillar together with the loading device. Per volume this is
\begin{equation}
g(T,\sigma)=\min_{\varepsilon}\left[f(\varepsilon,T)-\sigma\varepsilon\right],
\qquad\text{so that}\qquad \frac{\partial f}{\partial\varepsilon}=\sigma .
\end{equation}
The term $-\sigma\varepsilon$ is the change in the energy of the loading device: a device that pulls gives up energy as the pillar lengthens. With the entropy density $s=-\partial f/\partial T$, a small change of $T$ and $\sigma$ gives
\begin{align}
dg&=\frac{\partial f}{\partial T}\,dT+\left(\frac{\partial f}{\partial\varepsilon}-\sigma\right)d\varepsilon-\varepsilon\,d\sigma\nonumber\\
&=-s\,dT-\varepsilon\,d\sigma .
\end{align}
The bracket vanishes because the strain is already at its equilibrium value.

On the coexistence line $g_{\rm R}=g_{\rm M1}$. This equality persists along the line, so $dg_{\rm R}=dg_{\rm M1}$, or
\begin{equation}
-s_{\rm R}\,dT-\varepsilon_{\rm R}\,d\sigma=-s_{\rm M1}\,dT-\varepsilon_{\rm M1}\,d\sigma .
\end{equation}
Collecting terms gives $\Delta s\,dT=-\Delta\varepsilon\,d\sigma$. The heat absorbed at constant temperature and load is $L=T\Delta s$. Hence
\begin{equation}
\frac{dT}{d\sigma}=-\frac{\Delta\varepsilon}{\Delta s}=-\frac{T\,\Delta\varepsilon}{L}.
\label{eq:cc}
\end{equation}
This is the Clausius--Clapeyron equation for a uniaxial load. It holds at any point of the line, provided that $\Delta\varepsilon$ and $L$ are the values at that point.

At zero stress,
\begin{equation}
\frac{dT}{d\sigma}=-\frac{340\ \text{K}\times(-0.010)}{240\ \text{MPa}}
=0.01417\ \text{K/MPa}=14.17\ \text{K/GPa}.
\end{equation}
A strain quoted as one percent does not justify four digits, so the answer to part 1 is $+14$ K/GPa. Tension raises the transition temperature and compression lowers it. An error of one tenth in the strain would move the slope by 1.4 K/GPa.

\subsection{The transition at a finite load}

A finite load requires a model of each phase. Take two linear elastic phases with the same Young's modulus $E$ and the same heat capacity:
\begin{equation}
f_i=h_i\left(1-\frac{T}{T_0}\right)+\phi(T)+\frac{E}{2}(\varepsilon-\varepsilon_i)^2 .
\label{eq:model}
\end{equation}
Here $\varepsilon_i$ is the stress-free strain, with $\varepsilon_{\rm M1}=0$ and $\varepsilon_{\rm R}=\Delta\varepsilon$. The constants $h_{\rm M1}=0$ and $h_{\rm R}=L$ make the unstressed phases coexist at $T_0$ with latent heat $L$. The function $\phi(T)$ holds the common thermal part. From here on, $L$ denotes the zero-stress value, 240 MJ/m$^3$.

The condition $\partial f_i/\partial\varepsilon=\sigma$ gives $\varepsilon=\varepsilon_i+\sigma/E$. Inserting this strain,
\begin{align}
g_i&=h_i\left(1-\frac{T}{T_0}\right)+\phi+\frac{\sigma^2}{2E}-\sigma\varepsilon_i-\frac{\sigma^2}{E}\nonumber\\
&=h_i\left(1-\frac{T}{T_0}\right)+\phi-\sigma\varepsilon_i-\frac{\sigma^2}{2E}.
\end{align}
The common terms cancel in the difference:
\begin{equation}
\Delta g=L\left(1-\frac{T}{T_0}\right)-\sigma\,\Delta\varepsilon .
\label{eq:dg}
\end{equation}
Setting $\Delta g=0$ gives a straight line,
\begin{equation}
T(\sigma)=T_0\left(1-\frac{\sigma\,\Delta\varepsilon}{L}\right).
\label{eq:line}
\end{equation}

For $\sigma=-500$ MPa the work term is $\sigma\Delta\varepsilon=+5.00$ MJ/m$^3$, or 2.08\% of $L$. The transition moves by $-0.0208\times340=-7.08$ K, to 332.92 K.

At 336 K without load, (\ref{eq:dg}) gives $\Delta g=240\times4/340=+2.82$ MJ/m$^3$, and the insulator is stable. With the load, $\Delta g=2.82-5.00=-2.18$ MJ/m$^3$, and the metal is stable. The load reverses the order of the phases at constant temperature, which answers part 2.

The latent heat itself changes along the line. In this model $\Delta s=L/T_0=0.706$ MJ/(m$^3$\,K) is constant, so the heat absorbed at 332.92 K is $332.92\times0.706\approx235$ MJ/m$^3$. The missing 5 MJ/m$^3$ is the work supplied by the load.

\subsection{Fixed length instead of fixed load}

Now let rigid grips hold the total length, starting from M1 under $\sigma_0=-500$ MPa. Suppose that a fraction $x$ has become metal, in layers stacked along $c$. The layers carry the same stress. Adding their strains, with thermal expansion, the interface energy and the sideways misfit between the layers neglected, gives
\begin{equation}
\varepsilon_{\rm tot}=\frac{\sigma}{E}+x\,\Delta\varepsilon=\frac{\sigma_0}{E}
\quad\Longrightarrow\quad
\sigma(x)=\sigma_0-xE\,\Delta\varepsilon .
\end{equation}
The metal is shorter, so its growth relieves the compression. At fixed length the quantity to minimise is the Helmholtz energy of the mixture,
\begin{equation}
F(x)=xL\left(1-\frac{T}{T_0}\right)+\phi+\frac{E}{2}\left(\varepsilon_{\rm tot}-x\Delta\varepsilon\right)^2 .
\end{equation}
Its derivative is
\begin{equation}
\frac{dF}{dx}=L\left(1-\frac{T}{T_0}\right)-\Delta\varepsilon\,E\left(\varepsilon_{\rm tot}-x\Delta\varepsilon\right)
=L\left(1-\frac{T}{T_0}\right)-\sigma(x)\,\Delta\varepsilon .
\end{equation}
This vanishes on the same line (\ref{eq:line}), now taken at the changing stress $\sigma(x)$. The second derivative $E(\Delta\varepsilon)^2$ is positive, so the mixture is a true minimum. The temperature at which a fraction $x$ is metallic is
\begin{equation}
T(x)=T(\sigma_0)+x\,\frac{T_0E(\Delta\varepsilon)^2}{L}.
\end{equation}

With a rough modulus $E=140$ GPa, complete transformation changes the stress by $+1.40$ GPa. If only M1 and R take part, the transition then spreads over 19.8 K instead of occurring at one temperature. At 336 K the metallic fraction is $(336-332.92)/19.8\approx0.16$, whereas a fixed load would give a fully metallic pillar. The layers are in series for a current along $c$, so the remaining 84\% of insulator would still limit that current. This answers part 3 for M1 and R alone: the onset is unchanged, but the sharp switch is lost. Thermal expansion, neglected here, would add some compression as the gripped pillar is heated. If the grips are fixed at 300 K and both phases expand by $10^{-5}$ K$^{-1}$, the onset falls by about 0.6 K and the metallic fraction at 336 K rises to about 0.19.

The stress passes through zero at $x=500/1400\approx0.36$, when the temperature is 340 K. Beyond this point the pillar is in tension, and the M2 phase has to be considered.

\subsection{The second insulating phase}

Let M2 have the same modulus and heat capacity as the other two phases. Equation (\ref{eq:line}) then applies to any pair of the phases that coexist at $T_0$ without stress, with the strain and latent heat of that pair. As rough inputs, let M2 be 0.7\% longer than M1, let the latent heat from M1 to M2 be 60 MJ/m$^3$, and let all three phases meet at zero stress and 340 K. Going from M2 to R then involves a strain of $-0.010-0.007=-0.017$ and a latent heat of $240-60=180$ MJ/m$^3$.

Under a tension of 500 MPa,
\begin{align}
T_{\rm M1\to M2}&=340\left(1-\frac{500\times0.007}{60}\right)=320.2\ \text{K},\\
T_{\rm M2\to R}&=340\left(1+\frac{500\times0.017}{180}\right)=356.1\ \text{K}.
\end{align}
The direct M1--R line lies at 347.1 K, inside this window, where M2 has the lowest free energy. The metal therefore appears 16 K above $T_0$, not 7 K above it. The slope of $+14$ K/GPa still describes the balance between M1 and R, but under tension that balance is metastable in this model.

Under the compression of part 2 the result is different. At 332.92 K,
\begin{equation}
g_{\rm M2}-g_{\rm M1}=60\left(1-\frac{332.92}{340}\right)+500\times0.007
=1.25+3.50=4.75\ \text{MJ/m}^3 .
\end{equation}
Both terms are positive: the longer phase is disfavoured by compression, and the phase of higher entropy by cooling. M2 stays out of the way, and the answer to part 2 stands.

The fixed-length pillar of part 3 is affected, because its stress ends in tension, at $-500+1400=+900$ MPa. The last insulator to disappear is then M2, at the temperature of the M2--R line for that stress, $340\,(1+900\times0.017/180)\approx369$ K. With M2 included, the transition therefore spreads over about $369-333=36$ K instead of 20 K. The spreading is not uniform. At 340 K, where the stress passes through zero, the remaining M1 gives way to a mixture of M2 and R. The fixed length then requires $-0.010x+0.007(1-x)=-500/140000$, or $x\approx0.62$, so the metallic fraction jumps from 0.36 to 0.62 at that temperature. The onset and the metallic fraction at 336 K are unchanged, since the pillar is still compressed there.

That is the answer to part 4: with the three phases meeting at zero stress, M2 matters in tension, not in compression. If the unstressed M1--M2 transition lay below 340 K, the meeting point would move into compression by about 19 MPa per kelvin. The answer to part 2 would stand until that offset reached about 27 K. In the fixed-length pillar above, whose stress ends in tension, it widens the transition and makes part of it abrupt.

\section{Comparison of the two}

The scaling estimate and the solution agree at 14 K/GPa because the factor left open in (\ref{eq:scaling}) is one. The reason can be read from (\ref{eq:dg}). The load stays constant while the length jumps, so its work is the full product $\sigma\Delta\varepsilon$. The factor $1/2$ belongs to the elastic energy $\sigma^2/2E$, which is the same in both phases and cancels.

The cancellation is incomplete if the phases differ in stiffness. Let the metal have modulus 155 GPa and the insulator 140 GPa, both rough values. Equation (\ref{eq:dg}) gains the term
\begin{equation}
-\frac{\sigma^2}{2}\left(\frac{1}{E_{\rm R}}-\frac{1}{E_{\rm M1}}\right)
=+0.086\ \text{MJ/m}^3 .
\end{equation}
Any small extra term $X$ in $\Delta g$ moves the transition by $X/\Delta s$, since $\Delta g$ falls by $\Delta s$ per kelvin. Here this is $+0.12$ K.

Two more differences can be sized in the same way. If the heat capacity of the metal is larger by $\Delta C=0.2$ MJ/(m$^3$\,K), then to leading order $X=-\Delta C\,(T-T_0)^2/2T_0$, and the transition moves by $-0.02$ K. If its thermal expansion along $c$ is larger by $\Delta\alpha=10^{-5}$ K$^{-1}$, then $X=-\sigma\,\Delta\alpha\,(T-T_0)$, and the transition moves by $-0.05$ K.

Together the three differences change the loaded transition temperature by $+0.05$ K, less than 1\% of the 7.08 K shift. The local slope at the load becomes 13.96 K/GPa. For these inputs the straight line is more accurate than the one-digit strain that enters it.

A further choice is hidden in the straight line, namely that $\Delta s$ is constant. If $L$ were constant instead, (\ref{eq:cc}) would read $dT/T=-(\Delta\varepsilon/L)\,d\sigma$, with the solution
\begin{equation}
T=T_0\exp\left(-\frac{\sigma\,\Delta\varepsilon}{L}\right).
\end{equation}
Expanding the exponential reproduces (\ref{eq:line}) at first order. At 0.5 GPa the two differ by 0.07 K.

The corrections matter more at large loads. Bringing the transition down to 300 K requires, by the straight line, $-40/14.17=-2.82$ GPa. The stiffness term grows as $\sigma^2$ and would there be about $0.12\times(2.82/0.5)^2\approx4$ K. The heat-capacity and expansion terms also grow as $\sigma^2$, because $T-T_0$ is proportional to $\sigma$. They would be about $-0.7$ K and $-1.7$ K, and the three together leave a little under $+2$ K. The elastic strain would be 2\%, twice the transformation strain. This stress is an extrapolation, not a design value.

\section{What a switch would need}

Hysteresis is a larger obstacle than any of these corrections. Suppose that the heating and cooling transitions lie $w/2$ above and below the equilibrium temperature, with $w=10$ K as a rough width, and that the load moves the loop without changing its shape. Under 0.5 GPa the heating transition lies at $332.9+5=337.9$ K. A pillar that starts as an insulator at 336 K then stays insulating, although the metal is the stable phase.

For the load to switch the pillar on, and its removal to switch it off, the operating temperature $T_b$ must satisfy two conditions:
\begin{equation}
T_b>T_0+\frac{w}{2}-|\delta T|,\qquad T_b<T_0-\frac{w}{2}.
\end{equation}
Both can hold only if $|\delta T|>w$. For $w=10$ K this requires a compression above $10/14.17\approx0.71$ GPa. A narrower loop lowers the requirement in proportion. These conditions assume that the pillar stays at $T_b$. To do so it must draw the latent heat from its surroundings as it becomes metallic, which limits how fast it can switch. A pillar meant to remember its state would instead use the loop, with $T_b$ inside it when the load is absent and above the heating transition when the load is applied. The metal then remains after unloading, until the pillar is cooled or put under enough tension.

The inputs are typical of VO$_2$: a transition near 340 K, a shortening of about one percent along $c$, and a latent heat of a few hundred MJ/m$^3$. The modulus, the loop width and the M2 data are rougher. A film on a substrate breaks the assumptions of free side faces and fixed load. With several stress components, the work $\sigma\Delta\varepsilon$ is replaced by a sum over components, so the uniaxial slope cannot be applied to a film unchanged. Constraint also spreads the transition; for complete clamping along $c$ from an initial compression of 0.5 GPa, the spread found above is about 20 K without M2 and 36 K with it, both well above the 7 K shift produced by that load. With M2 the spread depends on the initial stress of M1 when that stress lies between 1.4 GPa of compression and $0.007E=0.98$ GPa of tension. Under a larger initial compression the pillar never comes under tension, and the spread is again about 20 K. Under a larger initial tension the pillar is entirely M2 before any metal forms, and the spread is $340\times140000\times(0.017)^2/180\approx76$ K. Whether a given pillar bears the load without cracking depends on its size and flaws, which the model does not contain.

Equation (\ref{eq:cc}) also shows which materials respond strongly: those with a large length change and a small entropy change. If the length change along the load vanishes, the slope is zero. If $L$ and $\Delta\varepsilon$ both tend to zero, as at a continuous transition, the formula becomes $0/0$ at the transition itself. The slope must then be found in another way, for example from the jumps in the second derivatives of $g$ where these are finite. VO$_2$, with its finite latent heat, is far from that limit here. The main values used in this solution are collected in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
Zero-stress transition temperature: 340 K
Latent heat: 240 MJ/m^3
Strain jump, R minus M1: -1.0 %
Entropy jump: 0.7059 MJ/(m^3 K)
Slope from formula: 0.014167 K/MPa
Slope from formula: 14.17 K/GPa
Slope from free-energy root search: 14.17 K/GPa
Applied stress: -0.50 GPa
Transition shift: -7.08 K
Loaded transition temperature: 332.92 K
Transformation work: 5.00 MJ/m^3
Work / latent heat: 2.08 %
Bias temperature: 336 K
g_R - g_M1 at bias, no load: 2.82 MJ/m^3
g_R - g_M1 at bias, loaded: -2.18 MJ/m^3
Stress for transition at 300 K: -2.82 GPa
Assumed modulus of M1: 140 GPa
Elastic strain under load: -0.36 %
Assumed modulus of R in mismatch test: 155 GPa
Assumed heat capacity of M1: 3.0 MJ/(m^3 K)
Assumed heat capacity of R: 3.2 MJ/(m^3 K)
Assumed expansion difference: 1.0e-05 1/K
Change of loaded T from modulus: +0.122 K
Change of loaded T from heat capacity: -0.021 K
Change of loaded T from expansion: -0.051 K
Change of loaded T from all three: +0.052 K
Slope at load with all three: 13.96 K/GPa
Change of loaded T if L is constant: +0.073 K
Fixed length: stress change M1 to R: +1.40 GPa
Fixed length: spread of transition: 19.8 K
Assumed full hysteresis width: 10 K
Stress shifting T by half width: 0.35 GPa
Assumed strain of M2 relative to M1: 0.7 %
Assumed latent heat M1 to M2: 60 MJ/m^3
Tension for M2 test: 0.50 GPa
M1 to M2 in tension: 320.2 K
M2 to R in tension: 356.1 K
Direct M1-R line in tension: 347.1 K
M2 above M1 at loaded transition: 4.75 MJ/m^3
\end{verbatim}
